# Longitudinal and transverse diffusion of electrons in a cold heavy gas: verification in Python

```python
"""
Electron swarm in a cold heavy gas, elastic isotropic scattering.
Result under test: longitudinal/transverse diffusion ratio D_L/D_T is
  1 for constant collision frequency, and for constant cross section
  3 - 2 sqrt(pi) G(5/4)/G(3/4)
    + pi * integral_0^inf [Q(3/4,x^4) - erfc(x^2)]^2 exp(x^4) dx/x.
Symbols: v speed, a acceleration along z, nu = v**r collision frequency
(r=0 constant frequency, r=1 constant cross section), kappa = m/M,
F uniform speed distribution, h relative response to a density gradient,
W drift speed, G gamma function, Q regularized upper incomplete gamma.
Scaled units have a = 1 and kappa = 1/3; the ratio is independent of them
because kappa scales out of the two-term equations.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid, trapezoid
from scipy.linalg import lu_factor, lu_solve
from scipy.special import gamma, gammaincc, erfc


def gradient_solution(r, points=20001):
    """Solve for h by quadrature; return W, D_T, D_L and cov(z, v^2)."""
    power = 2 * r + 2
    v = np.linspace(0.0, (60 * power) ** (1 / power), points)
    F = np.exp(-v**power / power)
    F /= trapezoid(v**2 * F, v)
    mobility_weight = (3 - r) * v ** (2 - r) / 3
    W = trapezoid(mobility_weight * F, v)
    D_T = trapezoid(v ** (4 - r) * F, v) / 3
    integrand = (mobility_weight - W * v**2) * F
    forward = cumulative_trapezoid(integrand, v, initial=0)
    # summing from the far end avoids cancellation in the tail
    backward = cumulative_trapezoid(integrand[::-1], v[::-1], initial=0)[::-1]
    P = np.where(v < 1.2, forward, backward)
    slope = np.zeros_like(v)
    slope[1:] = -2 * v[1:] + 3 * v[1:] ** (r - 2) * P[1:] / F[1:]
    h = cumulative_trapezoid(slope, v, initial=0)
    h -= trapezoid(v**2 * F * h, v)
    D_L = D_T - trapezoid(mobility_weight * F * h, v)
    return W, D_T, D_L, -trapezoid(v**4 * F * h, v)


def wave_transport(r, along_field, theta=0.0, k=0.02, cells=700):
    """Drift and diffusion from the slow eigenvalue for a density wave of
    wavenumber k, along the field or across it.
    theta is gas temperature kT/m in scaled units."""
    power = 2 * r + 2
    dv = (40 * power) ** (1 / power) / cells
    vc = (np.arange(cells) + 0.5) * dv
    vf = np.arange(1, cells) * dv
    left, right = np.eye(cells)[:-1], np.eye(cells)[1:]
    diff, mean = (right - left) / dv, (right + left) / 2
    heating = vf ** (2 - r) / 3 + theta * vf ** (2 + r) / 3
    flux = heating[:, None] * diff + (vf ** (3 + r) / 3)[:, None] * mean
    L = -diff.T @ flux - np.diag(k**2 * vc ** (4 - r) / 3)
    L = L.astype(complex)
    if along_field:
        weight = (vf ** (3 - r))[:, None]
        L += 1j * k / 3 * (mean.T @ (weight * diff) - diff.T @ (weight * mean))
    factors = lu_factor(L)
    f = np.exp(-vc**power / power).astype(complex)
    for _ in range(20):
        new = lu_solve(factors, vc**2 * f)
        omega = np.sum(vc**2 * f) / np.sum(vc**2 * new)
        f = new / np.sum(vc**2 * new)
    return -omega.imag / k, -omega.real / k**2


def simulate(r, null_rate, durations, mass_ratio, a, rng, n=20000):
    """Follow single electrons through cold-gas elastic collisions.
    The first duration is burn-in; positions are recorded after each of the
    other two, and drift, D_T, D_L, cov(z, v^2) and the standard error of
    D_L/D_T are returned."""
    v = 0.8 * rng.normal(size=(3, n))
    x = np.zeros((3, n))
    records = []
    for number, duration in enumerate(durations):
        left = np.full(n, float(duration))
        while True:
            dt = rng.exponential(1 / null_rate, n)
            hit = dt < left
            dt = np.minimum(dt, left)
            x += v * dt
            x[2] += 0.5 * a * dt**2
            v[2] += a * dt
            left -= dt
            if not hit.any():
                break
            speed = np.sqrt((v**2).sum(axis=0))
            real = hit & (rng.random(n) * null_rate < speed**r)
            cosine = rng.uniform(-1, 1, n)
            sine = np.sqrt(1 - cosine**2)
            angle = rng.uniform(0, 2 * np.pi, n)
            direction = np.array([sine * np.cos(angle),
                                  sine * np.sin(angle), cosine])
            after = (v + mass_ratio * speed * direction) / (1 + mass_ratio)
            v = np.where(real, after, v)
        if number == 0:
            x[:] = 0
        else:
            records.append(x.copy())
    early, late = records
    span = durations[2]

    def diffusion(part):
        growth = late[:, part].var(axis=1) - early[:, part].var(axis=1)
        D = growth / (2 * span)
        return (D[0] + D[1]) / 2, D[2]

    D_T, D_L = diffusion(slice(None))
    batches = [diffusion(slice(i, None, 10)) for i in range(10)]
    error = np.std([b[1] / b[0] for b in batches], ddof=1) / np.sqrt(10)
    drift = late[2].mean() / (durations[1] + span)
    covariance = np.cov(late[2], (v**2).sum(axis=0))[0, 1]
    return drift, D_T, D_L, covariance, error


# ---- closed result for constant cross section
g34, g54 = gamma(0.75), gamma(1.25)
first_part = 2 - 2 * np.sqrt(np.pi) * g54 / g34
second_part = np.pi * quad(
    lambda x: (gammaincc(0.75, x**4) - erfc(x * x)) ** 2 * np.exp(x**4) / x,
    0, 3.5, epsabs=1e-12, limit=200)[0]
ratio_closed = 1 + first_part + second_part

# ---- quadrature solution and density-wave eigenvalue
quadrature = {r: gradient_solution(r) for r in (0, 0.8, 1, 1.2)}
ratio_quad = {r: q[2] / q[1] for r, q in quadrature.items()}
assert abs(ratio_quad[1] - ratio_closed) < 1e-4
ratio_wave = {}
for r in (0, 1):
    W, D_T, D_L, _ = quadrature[r]
    W_wave, D_L_wave = wave_transport(r, True)
    D_T_wave = wave_transport(r, False)[1]
    ratio_wave[r] = D_L_wave / D_T_wave
    # tolerance: grid error and the order k^2 remainder
    assert abs(W_wave / W - 1) < 3e-3
    assert abs(D_T_wave / D_T - 1) < 3e-3
    assert abs(D_L_wave / D_L - 1) < 3e-3
assert abs(ratio_wave[0] - 1) < 3e-3
assert abs(ratio_wave[1] - ratio_closed) < 3e-3
# closed drift and transverse diffusion; here c = sqrt(2), lambda = 1
c_scaled = np.sqrt(2)
assert abs(quadrature[1][0] - 2 * np.sqrt(np.pi) / (3 * g34 * c_scaled)) < 1e-5
assert abs(quadrature[1][1] - c_scaled / (3 * g34)) < 1e-5

# ---- Monte Carlo with a finite mass ratio
mass_ratio = 100.0
a_mc = np.sqrt(3 / mass_ratio / (1 + 1 / mass_ratio) ** 3)
rng = np.random.default_rng(12345)
mc = {0: simulate(0, 1.0, (250, 150, 300), mass_ratio, a_mc, rng),
      1: simulate(1, 3.0, (80, 100, 200), mass_ratio, a_mc, rng)}
for r in (0, 1):
    W, D_T, D_L, covariance = quadrature[r]
    drift, D_T_mc, D_L_mc, covariance_mc, _ = mc[r]
    # tolerances: sampling noise plus mass-ratio terms of a few per cent
    assert abs(drift / (W * a_mc) - 1) < 0.05
    assert abs(D_T_mc / D_T - 1) < 0.08
    assert abs(D_L_mc / D_T_mc - D_L / D_T) < 0.08
    assert abs(covariance_mc * a_mc / covariance - 1) < 0.12

# ---- helium drift tube, SI units inside
pressure_torr, temperature, reduced_field_td = 100.0, 300.0, 2.0
sigma, tube, threshold_ev = 6e-20, 0.10, 19.8
m, e = sc.m_e, sc.e
kappa = m / (sc.physical_constants["alpha particle mass"][0] + 2 * m)
N = pressure_torr * sc.torr / (sc.k * temperature)
E = reduced_field_td * 1e-21 * N
mfp = 1 / (N * sigma)
a = e * E / m
c = (4 * mfp**2 * a**2 / (3 * kappa)) ** 0.25
scale_ev = m * c**2 / (2 * e)
mean_ev = scale_ev * g54 / g34
W = 2 * np.sqrt(np.pi) / (3 * g34) * a * mfp / c
D_T = mfp * c / (3 * g34)
D_L = ratio_closed * D_T
transit = tube / W
width_T, width_L = np.sqrt(2 * D_T * transit), np.sqrt(2 * D_L * transit)
# power from the field must equal recoil loss, averaged by quadrature
norm = quad(lambda x: x**2 * np.exp(-x**4), 0, 4)[0]
cube = quad(lambda x: x**5 * np.exp(-x**4), 0, 4)[0] / norm
assert abs(e * E * W / (kappa * m * c**3 * cube / mfp) - 1) < 1e-6

# ---- neglected effects
theta = sc.k * temperature / (e * scale_ev)
ratio_warm = (wave_transport(1, True, theta)[1]
              / wave_transport(1, False, theta)[1])
hot_fraction = gammaincc(0.75, (threshold_ev / scale_ev) ** 2)
mass_effect = 3 * W**2 / (2 * e * mean_ev / m)
relax_length = mfp / np.sqrt(3 * kappa)
space_charge = sc.epsilon_0 * (2 * mean_ev / 3) / (e * width_L**2)
coulomb_log = 10.0
b = e / (4 * np.pi * sc.epsilon_0 * 2 * mean_ev)
coulomb = 2 * kappa * sigma * N / (4 * np.pi * b**2 * coulomb_log)


def show(label, value, unit="", form=".4g"):
    print(f"{label}: {value:{form}} {unit}".rstrip())


show("Constant cross section, negative term", first_part, form=".5f")
show("Constant cross section, positive term", second_part, form=".5f")
show("D_L/D_T constant cross section, closed", ratio_closed, form=".5f")
show("D_L/D_T constant cross section, quadrature", ratio_quad[1], form=".5f")
show("D_L/D_T constant cross section, wave", ratio_wave[1], form=".4f")
show("D_L/D_T constant frequency, quadrature", ratio_quad[0], form=".5f")
show("D_L/D_T constant frequency, wave", ratio_wave[0], form=".4f")
show("Monte Carlo mass ratio M/m", mass_ratio)
for r, name in ((0, "constant frequency"), (1, "constant cross section")):
    show(f"Monte Carlo D_L/D_T, {name}", mc[r][2] / mc[r][1], form=".3f")
    show("  its standard error", mc[r][4], form=".3f")
    show("  cov(z,v^2) simulated, scaled", mc[r][3] * a_mc, form=".3f")
    show("  cov(z,v^2) predicted, scaled", quadrature[r][3], form=".3f")
show("Helium pressure", pressure_torr, "Torr")
show("Gas temperature", temperature, "K")
show("Reduced field E/N", reduced_field_td, "Td")
show("Cross section", sigma, "m^2")
show("Drift length", tube * 100, "cm")
show("Mass ratio m/M", kappa)
show("Gas density", N * 1e-6, "cm^-3")
show("Field", E / 100, "V/cm")
show("Mean free path", mfp * 1e6, "um")
show("Speed scale c", c, "m/s")
show("Energy scale m c^2/2", scale_ev, "eV")
show("Mean electron energy", mean_ev, "eV")
show("Drift speed", W, "m/s")
show("Mobility", W / E * 1e4, "cm^2/Vs")
show("D_T", D_T * 1e4, "cm^2/s")
show("D_L", D_L * 1e4, "cm^2/s")
show("Transit time", transit * 1e6, "us")
show("Transverse rms width", width_T * 1e3, "mm")
show("Longitudinal rms width", width_L * 1e3, "mm")
show("Arrival time rms spread", width_L / W * 1e6, "us")
show("D_L/D_T with gas at 300 K", ratio_warm, form=".4f")
show("D_L/D_T if nu ~ v^0.8", ratio_quad[0.8], form=".4f")
show("D_L/D_T if nu ~ v^1.2", ratio_quad[1.2], form=".4f")
show("Excitation threshold (rough)", threshold_ev, "eV")
show("Fraction of electrons above threshold", hot_fraction, form=".1e")
show("Mass-ratio effect 3W^2/<v^2>", mass_effect, form=".1e")
show("Energy relaxation length", relax_length * 1e3, "mm")
show("Relaxation length / longitudinal width", relax_length / width_L)
show("Electron density, Debye length = width", space_charge * 1e-6,
     "cm^-3", ".1e")
show("Coulomb logarithm assumed", coulomb_log)
show("Electron density, Coulomb = recoil exchange", coulomb * 1e-6,
     "cm^-3", ".1e")
print("finished without a failed check")
```

It prints:

```
Constant cross section, negative term: -0.62206
Constant cross section, positive term: 0.11309
D_L/D_T constant cross section, closed: 0.49104
D_L/D_T constant cross section, quadrature: 0.49104
D_L/D_T constant cross section, wave: 0.4910
D_L/D_T constant frequency, quadrature: 1.00000
D_L/D_T constant frequency, wave: 0.9984
Monte Carlo mass ratio M/m: 100
Monte Carlo D_L/D_T, constant frequency: 1.009
  its standard error: 0.020
  cov(z,v^2) simulated, scaled: 6.287
  cov(z,v^2) predicted, scaled: 6.000
Monte Carlo D_L/D_T, constant cross section: 0.507
  its standard error: 0.013
  cov(z,v^2) simulated, scaled: 0.706
  cov(z,v^2) predicted, scaled: 0.690
Helium pressure: 100 Torr
Gas temperature: 300 K
Reduced field E/N: 2 Td
Cross section: 6e-20 m^2
Drift length: 10 cm
Mass ratio m/M: 0.0001371
Gas density: 3.219e+18 cm^-3
Field: 64.38 V/cm
Mean free path: 5.178 um
Speed scale c: 7.604e+05 m/s
Energy scale m c^2/2: 1.644 eV
Mean electron energy: 1.216 eV
Drift speed: 7434 m/s
Mobility: 1.155e+04 cm^2/Vs
D_T: 1.071e+04 cm^2/s
D_L: 5259 cm^2/s
Transit time: 13.45 us
Transverse rms width: 5.368 mm
Longitudinal rms width: 3.761 mm
Arrival time rms spread: 0.506 us
D_L/D_T with gas at 300 K: 0.4995
D_L/D_T if nu ~ v^0.8: 0.5509
D_L/D_T if nu ~ v^1.2: 0.4401
Excitation threshold (rough): 19.8 eV
Fraction of electrons above threshold: 2.3e-64
Mass-ratio effect 3W^2/<v^2>: 3.9e-04
Energy relaxation length: 0.2554 mm
Relaxation length / longitudinal width: 0.06789
Electron density, Debye length = width: 3.2e+06 cm^-3
Coulomb logarithm assumed: 10
Electron density, Coulomb = recoil exchange: 1.2e+12 cm^-3
finished without a failed check
```
